# Conservative two-moment binning of interstitial clusters with linear distributions: a numerical check

```python
"""
Result under test: interstitial clusters of size n are grouped in bins a..b.
Each bin carries N = sum f_n and M = sum n f_n, with f_n linear inside the bin.
With all fluxes taken from that linear distribution, the total
    free interstitials C + sum of M + interstitials lost to the surface
is conserved for every choice of bins.
Symbols: flux J_n = capture[n] C f_n - release[n+1] f_{n+1}, with f_1 = C;
C_EQ equilibrium free density; TAU surface loss time; densities in cm^-3.
Parameters: rough typical values, regime of {311} defects in silicon at 800 C.
"""
import numpy as np
from scipy import sparse
from scipy.constants import k as BOLTZMANN, e as CHARGE
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded

TEMP = 1073.15                      # K
KT = BOLTZMANN * TEMP / CHARGE      # eV
D_I = 1e-7                          # cm2/s, free interstitial diffusivity
C_EQ = 1e10                         # cm^-3
DOSE = 5e13                         # cm^-2, excess interstitials
THICK = 1e-5                        # cm, layer thickness
DEPTH = 1e-5                        # cm, effective distance to the surface
TAU = DEPTH * THICK / D_I           # s
TOTAL = DOSE / THICK                # cm^-3
PLANE = 5e14                        # cm^-2, interstitials per defect area
E_INF, E_EDGE = 0.60, 1.00          # eV, marginal energy E_INF + E_EDGE/sqrt(n)
D_B = 4e-17                         # cm2/s, equilibrium boron diffusivity
N_MAX = 2500
TIMES = [1.0, 10.0, 60.0, 200.0, 3600.0]   # s

size = np.arange(N_MAX + 1, dtype=float)
radius = np.sqrt(size / (np.pi * PLANE))    # cm, disc radius
capture = 8 * D_I * radius                  # cm3/s, absorbing disc
release = np.zeros(N_MAX + 1)               # 1/s
release[2:] = capture[1:-1] * C_EQ * np.exp(
    (E_INF + E_EDGE / np.sqrt(size[2:])) / KT)


def make_ranges(ratio, first_wide=16):
    """Size ranges; ratio 0 gives one size per bin."""
    ranges, a = [], 2
    while a <= N_MAX:
        single = ratio == 0 or a < first_wide
        width = 1 if single else max(2, int(round(ratio * a)))
        b = min(a + width - 1, N_MAX)
        ranges.append((a, b))
        a = b + 1
    return ranges


class Grouped:
    """dy/dt = A y + C B y + const; y = [C, bin moments, surface loss]."""

    def __init__(self, ranges, with_content=True):
        self.bins, index = [(1, 1, 0, None)], 1
        for a, b in ranges:
            has_m = with_content and b > a
            self.bins.append((a, b, index, index + 1 if has_m else None))
            index += 2 if has_m else 1
        self.dim = index + 1
        self.weights = np.zeros(self.dim)   # content carried by each entry
        self.counts = np.zeros(self.dim)    # clusters carried by each entry
        self.atol = np.full(self.dim, 1e10)
        self.weights[[0, -1]] = 1.0
        self.atol[0] = 1e8
        linear, bilinear = [], []
        for a, b, i_n, i_m in self.bins[1:]:
            self.counts[i_n] = 1.0
            if i_m is None:
                self.weights[i_n] = (a + b) / 2
            else:
                self.weights[i_m] = 1.0
                self.atol[i_m] *= (a + b) / 2
            if b > a:                       # fluxes inside the bin
                n = np.arange(a, b)
                gain = [(0, -1.0)] + ([(i_m, 1.0)] if i_m is not None else [])
                this = (a, b, i_n, i_m)
                self.add(bilinear, self.weighted(this, n, capture[n]), gain)
                self.add(linear, self.weighted(this, n + 1, -release[n + 1]),
                         gain)
        for low, high in zip(self.bins[:-1], self.bins[1:]):
            b = low[1]                      # flux across the common edge
            gain = [(0, -1.0), (low[2], -1.0), (high[2], 1.0)]
            if low[3] is not None:
                gain.append((low[3], -float(b)))
            if high[3] is not None:
                gain.append((high[3], float(b + 1)))
            self.add(bilinear, self.weighted(low, np.array([b]),
                                             capture[[b]]), gain)
            self.add(linear, self.weighted(high, np.array([b + 1]),
                                           -release[[b + 1]]), gain)
        last = self.dim - 1
        linear += [(0, 0, -1 / TAU), (last, 0, 1 / TAU)]
        self.const = np.zeros(self.dim)
        self.const[0], self.const[last] = C_EQ / TAU, -C_EQ / TAU
        self.A, self.B = self.matrix(linear), self.matrix(bilinear)
        self.prepare_bands()

    @staticmethod
    def weighted(one_bin, n, factor):
        """Coefficients of N and M in sum factor*f_n over the sizes n."""
        a, b, i_n, i_m = one_bin
        width, mid = b - a + 1, (a + b) / 2
        if i_m is None:
            return [(i_n, factor.sum() / width)]
        spread = width * (width**2 - 1) / 12
        slope = (factor * (n - mid)).sum() / spread
        return [(i_n, factor.sum() / width - mid * slope), (i_m, slope)]

    @staticmethod
    def add(store, flux, receivers):
        for row, sign in receivers:
            for col, value in flux:
                store.append((row, col, sign * value))

    def matrix(self, entries):
        r, c, v = zip(*entries)
        return sparse.coo_matrix((v, (r, c)),
                                 shape=(self.dim, self.dim)).tocsr()

    def prepare_bands(self):
        inner = [m[1:, 1:].tocsr() for m in (self.A, self.B)]
        self.width = 1
        for m in inner:
            c = m.tocoo()
            self.width = max(self.width, int(np.abs(c.row - c.col).max()))
        self.bands = []
        for m in inner:
            band = np.zeros((2 * self.width + 1, self.dim - 1))
            for o in range(-self.width, self.width + 1):
                d = m.diagonal(o)
                if o >= 0:
                    band[self.width - o, o:] = d
                else:
                    band[self.width - o, :o] = d
            self.bands.append(band)
        self.col = [m[:, [0]].toarray().ravel() for m in (self.A, self.B)]
        self.row = [m[[0], :].toarray().ravel()[1:] for m in (self.A, self.B)]

    def rate(self, y):
        return self.A @ y + y[0] * (self.B @ y) + self.const

    def jacobian(self, y):
        jac = (self.A + y[0] * self.B).toarray()
        jac[:, 0] += self.B @ y
        return jac

    def factor(self, y, s):
        """Solver for (1 - s Jacobian) x = b: band plus one row and column."""
        w = self.width
        band = -s * (self.bands[0] + y[0] * self.bands[1])
        band[w] += 1.0
        col = -s * (self.col[0] + y[0] * self.col[1] + self.B @ y)
        row = -s * (self.row[0] + y[0] * self.row[1])
        z = solve_banded((w, w), band, col[1:], check_finite=False)
        pivot = 1.0 + col[0] - row @ z

        def solve(b):
            u = solve_banded((w, w), band, b[1:], check_finite=False)
            x0 = (b[0] - row @ u) / pivot
            return np.concatenate(([x0], u - z * x0))
        return solve


def integrate(system, rtol):
    """Adaptive second-order linearly implicit (Rosenbrock) integration."""
    y = np.zeros(system.dim)
    y[0] = TOTAL
    t, h, steps, drift = 0.0, 1e-9, 0, 0.0
    gamma, e32 = 1 / (2 + np.sqrt(2)), 6 + np.sqrt(2)
    f0 = system.rate(y)
    history, shots = [(t, y[0], y[-1])], []
    for t_out in TIMES:
        while t < t_out:
            steps += 1
            assert steps < 40000, "too many time steps"
            hits = t + h >= t_out
            step = t_out - t if hits else h
            solve = system.factor(y, gamma * step)
            k1 = solve(f0)
            f1 = system.rate(y + 0.5 * step * k1)
            k2 = solve(f1 - k1) + k1
            new = y + step * k2
            f2 = system.rate(new)
            k3 = solve(f2 - e32 * (k2 - f1) - 2 * (k1 - f0))
            scale = system.atol + rtol * np.maximum(abs(y), abs(new))
            err = np.max(abs(step / 6 * (k1 - 2 * k2 + k3)) / scale)
            assert np.isfinite(err), "integration broke down"
            if err <= 1:
                t = t_out if hits else t + step
                y, f0 = new, f2
                drift = max(drift, abs(system.weights @ y / TOTAL - 1))
                history.append((t, y[0], y[-1]))
            h = step * min(4.0, max(0.2, 0.8 * max(err, 1e-12)**(-1 / 3)))
        shots.append(y.copy())
    return dict(shots=shots, hist=np.array(history).T, drift=drift,
                steps=steps)


def distribution(system, y):
    """f_n from a direct 2x2 solve of the two moment definitions per bin."""
    f = np.zeros(N_MAX + 1)
    f[1] = y[0]
    for a, b, i_n, i_m in system.bins[1:]:
        if i_m is None:
            f[a:b + 1] = y[i_n] / (b - a + 1)
        else:
            x = np.arange(a, b + 1) - float(a)
            gram = np.array([[x.size, x.sum()], [x.sum(), (x * x).sum()]])
            p, q = np.linalg.solve(gram, [y[i_n], y[i_m] - a * y[i_n]])
            f[a:b + 1] = p + q * x
    return f


def master_moments(system, y):
    """Moments of the ungrouped master equation, by explicit sums."""
    f = distribution(system, y)
    flux = np.zeros(N_MAX + 1)
    flux[1:-1] = capture[1:-1] * y[0] * f[1:-1] - release[2:] * f[2:]
    df = np.zeros(N_MAX + 1)
    df[2:] = flux[1:-1] - flux[2:]
    out = np.zeros(system.dim)
    loss = (y[0] - C_EQ) / TAU
    out[0], out[-1] = -2 * flux[1] - flux[2:].sum() - loss, loss
    for a, b, i_n, i_m in system.bins[1:]:
        out[i_n] = df[a:b + 1].sum()
        if i_m is not None:
            out[i_m] = (size[a:b + 1] * df[a:b + 1]).sum()
    return out


def clustered(system, y):
    return system.weights @ y - y[0] - y[-1]


def half_time(run):
    return np.interp(TOTAL / 2, run["hist"][2], run["hist"][0])


def broadening(run):
    """Boron diffusion length in nm from the integrated supersaturation."""
    t, c, _ = run["hist"]
    return 1e7 * np.sqrt(2 * D_B * trapezoid(c / C_EQ, t))


# --- grouped operator against the explicit master equation -------------------
rng = np.random.default_rng(4)
ratios = [0.6, 0.3, 0.1]
systems = {q: Grouped(make_ranges(q)) for q in ratios}
full = Grouped(make_ranges(0))
op_error = balance = 0.0
for system in [full] + list(systems.values()):
    for _ in range(3):
        y = np.zeros(system.dim)
        y[0] = 1e13 * rng.uniform(0.5, 2)
        for a, b, i_n, i_m in system.bins[1:]:
            y[i_n] = 1e14 * rng.uniform(0.1, 1)
            if i_m is not None:             # some states have negative tails
                shift = (b - a + 2) / 4 * rng.uniform(-1, 1)
                y[i_m] = y[i_n] * ((a + b) / 2 + shift)
        got, ref = system.rate(y), master_moments(system, y)
        op_error = max(op_error, np.max(abs(got - ref)) / np.max(abs(ref)))
        balance = max(balance, abs(system.weights @ got)
                      / (system.weights @ abs(got)))
assert op_error < 1e-9
assert balance < 1e-10

# --- bins of two sizes lose nothing; positivity bound of a wide bin ----------
pairs = Grouped([(a, min(a + 1, N_MAX)) for a in range(2, N_MAX + 1, 2)])
f_any = rng.uniform(0, 1, N_MAX + 1)
y = np.zeros(pairs.dim)
y[0] = f_any[1]
for a, b, i_n, i_m in pairs.bins[1:]:
    y[i_n] = f_any[a:b + 1].sum()
    if i_m is not None:
        y[i_m] = (size[a:b + 1] * f_any[a:b + 1]).sum()
assert np.max(abs(distribution(pairs, y)[1:] - f_any[1:])) < 1e-9
for a, b, i_n, i_m in systems[0.3].bins[1:]:
    if i_m is None:
        continue
    for side in (-1, 1):
        for stretch, positive in ((0.999, True), (1.001, False)):
            y = np.zeros(systems[0.3].dim)
            y[i_n] = 1.0
            y[i_m] = (a + b) / 2 + side * stretch * (b - a + 2) / 6
            lowest = distribution(systems[0.3], y)[a:b + 1].min()
            assert (lowest > 0) == positive

# --- time evolution ----------------------------------------------------------
RTOL = 2e-4
run_full = integrate(full, RTOL)
runs = {q: integrate(systems[q], RTOL) for q in ratios}
run_loose = integrate(systems[0.3], 3e-3)
flat = Grouped(make_ranges(0.3), with_content=False)
run_flat = integrate(flat, RTOL)

for run in [run_full, run_loose] + list(runs.values()):
    assert run["drift"] < 1e-9
flat_change = flat.weights @ run_flat["shots"][-1] / TOTAL - 1
assert run_flat["drift"] > 1e-2             # number-only grouping fails

content_full = np.array([clustered(full, y) for y in run_full["shots"]])
errors = {}
for q in ratios:
    content = np.array([clustered(systems[q], y) for y in runs[q]["shots"]])
    errors[q] = np.max(abs(content - content_full)) / TOTAL
assert errors[0.1] < 0.02 and errors[0.1] < errors[0.6]

# independent multistep integrator on the coarsest grid
coarse = systems[0.6]
start = np.zeros(coarse.dim)
start[0] = TOTAL
check = solve_ivp(lambda t, y: coarse.rate(y), (0, TIMES[3]), start,
                  method="BDF", jac=lambda t, y: coarse.jacobian(y),
                  rtol=1e-6, atol=coarse.atol * 1e-2)
assert check.success
bdf_shift = abs(check.y[-1, -1] - runs[0.6]["shots"][3][-1]) / TOTAL
assert bdf_shift < 5e-3

# integrated supersaturation is fixed by the inventory
t_hist, c_hist, _ = run_full["hist"]
integral = trapezoid(c_hist - C_EQ, t_hist)
predicted = TAU * (TOTAL - C_EQ)
assert content_full[-1] < 1e-3 * TOTAL
assert abs(integral / predicted - 1) < 0.01

top = max((size * distribution(full, y))[int(0.9 * N_MAX):].sum()
          for y in run_full["shots"]) / TOTAL
assert top < 1e-3

# --- neglected effects, for the numbers of this example ----------------------
y60, y200 = run_full["shots"][2], run_full["shots"][3]
f60 = distribution(full, y60)
mean60 = content_full[2] / (full.counts @ y60)
mean200 = content_full[3] / (full.counts @ y200)
screen = np.sqrt(D_I / (capture[2:] * f60[2:]).sum())
overlap = 2 / np.pi * np.sqrt(mean60 / (np.pi * PLANE)) / screen


def loop_energy(n):
    """Faulted loop in eV: fault area plus elastic line energy, rough data."""
    shear, burgers, poisson, fault, density = 66e9, 0.3135e-9, 0.22, 0.07, 1.57e19
    r = np.sqrt(n / (np.pi * density))
    line = shear * burgers**2 * r / (2 * (1 - poisson))
    return (fault * n / density + line * (np.log(16 * r / burgers) - 1)) / CHARGE


loop_marginal = loop_energy(mean200 + 0.5) - loop_energy(mean200 - 0.5)
rod_marginal = E_INF + E_EDGE / np.sqrt(mean200)

# --- report ------------------------------------------------------------------
print(f"temperature {TEMP:.2f} K, kT {KT:.5f} eV")
print(f"D_I {D_I:.1e} cm2/s, C* {C_EQ:.1e} cm^-3, D_B {D_B:.1e} cm2/s")
print(f"dose {DOSE:.1e} cm^-2, layer {THICK*1e7:.0f} nm, depth {DEPTH*1e7:.0f} nm")
print(f"initial excess {TOTAL:.2e} cm^-3, surface loss time {TAU:.2e} s")
print(f"marginal energy {E_INF:.2f} + {E_EDGE:.2f}/sqrt(n) eV, n_max {N_MAX}")
print(f"defect plane density {PLANE:.1e} cm^-2, k_1 {capture[1]:.3e} cm3/s")
print(f"operator vs master equation, relative error {op_error:.1e}")
print(f"content balance of random states, relative {balance:.1e}")
print("ungrouped run: time s, C/C*, clusters cm^-3, mean size, clustered fraction")
for t, y, c in zip(TIMES, run_full["shots"], content_full):
    number = full.counts @ y
    mean = f"{c/number:.1f}" if c > 1e-6 * TOTAL else "none left"
    print(f"  {t:.0f}, {y[0]/C_EQ:.4g}, {number:.3e}, {mean}, {c/TOTAL:.5f}")
print("grid: unknowns, steps, half-loss time s, max content error, drift")
print(f"  ungrouped: {full.dim}, {run_full['steps']}, "
      f"{half_time(run_full):.2f}, reference, {run_full['drift']:.1e}")
for q in ratios:
    print(f"  ratio {q}: {systems[q].dim}, {runs[q]['steps']}, "
          f"{half_time(runs[q]):.2f}, {errors[q]:.2e}, {runs[q]['drift']:.1e}")
print(f"  ratio 0.3, loose time steps: {systems[0.3].dim}, {run_loose['steps']}, "
      f"{half_time(run_loose):.2f}, -, {run_loose['drift']:.1e}")
for q in ratios:
    negative = max(-(size * np.minimum(distribution(systems[q], y), 0)).sum()
                   for y in runs[q]["shots"]) / TOTAL
    print(f"ratio {q}: largest negative content in snapshots {negative:.1e} of total")
print(f"number-only, ratio 0.3: max drift {run_flat['drift']:.3f}, "
      f"final change {flat_change:+.3f} of total")
print(f"BDF check at {TIMES[3]:.0f} s: lost fraction differs by {bdf_shift:.1e}")
print(f"integral of C-C*: quadrature {integral:.4e}, "
      f"inventory {predicted:.4e} cm^-3 s")
print(f"boron broadening after {TIMES[-1]:.0f} s: ungrouped {broadening(run_full):.2f} nm")
for q in ratios:
    print(f"  ratio {q}: {broadening(runs[q]):.2f} nm")
print(f"  number-only: {broadening(run_flat):.2f} nm")
print(f"  without excess interstitials: {1e7*np.sqrt(2*D_B*TIMES[-1]):.2f} nm")
print(f"content above 0.9 n_max, largest in snapshots {top:.1e} of total")
print("neglected effects:")
print(f"  screening length at 60 s {screen*1e7:.1f} nm (layer {THICK*1e7:.0f} nm)")
print(f"  capture-field overlap at 60 s {overlap:.3f} (relative rate correction)")
print(f"  interstitials in pairs / free ones at 60 s, immobile pairs {2*f60[2]/y60[0]:.1e}")
print(f"  vacancy supply / interstitial loss at 60 s, equal DC* {C_EQ/y60[0]:.1e}")
print(f"  bulk flux / surface flux at 60 s, trap-free bulk {DEPTH/np.sqrt(np.pi*D_I*60):.1e}")
print(f"  marginal energy at mean size {mean200:.0f} (200 s): "
      f"model {rod_marginal:.3f} eV, loop {loop_marginal:.3f} eV")
print(f"  C/C* held by them: model {np.exp(rod_marginal/KT):.0f}, "
      f"loop {np.exp(loop_marginal/KT):.0f}")
print("tests ok")
```

Printed output:

```
temperature 1073.15 K, kT 0.09248 eV
D_I 1.0e-07 cm2/s, C* 1.0e+10 cm^-3, D_B 4.0e-17 cm2/s
dose 5.0e+13 cm^-2, layer 100 nm, depth 100 nm
initial excess 5.00e+18 cm^-3, surface loss time 1.00e-03 s
marginal energy 0.60 + 1.00/sqrt(n) eV, n_max 2500
defect plane density 5.0e+14 cm^-2, k_1 2.019e-14 cm3/s
operator vs master equation, relative error 7.9e-15
content balance of random states, relative 1.0e-15
ungrouped run: time s, C/C*, clusters cm^-3, mean size, clustered fraction
  1, 1.156e+04, 2.624e+17, 17.8, 0.93651
  10, 3733, 9.338e+16, 44.8, 0.83726
  60, 1830, 2.876e+16, 104.2, 0.59918
  200, 1081, 6.670e+15, 157.8, 0.21047
  3600, 1, 7.735e+03, none left, 0.00000
grid: unknowns, steps, half-loss time s, max content error, drift
  ungrouped: 2501, 590, 89.30, reference, 2.4e-15
  ratio 0.6: 38, 809, 88.99, 1.69e-02, 1.8e-14
  ratio 0.3: 56, 667, 89.18, 4.50e-03, 8.8e-15
  ratio 0.1: 122, 626, 89.30, 2.27e-04, 3.1e-14
  ratio 0.3, loose time steps: 56, 318, 89.20, -, 9.7e-15
ratio 0.6: largest negative content in snapshots 2.5e-01 of total
ratio 0.3: largest negative content in snapshots 3.0e-02 of total
ratio 0.1: largest negative content in snapshots 7.0e-05 of total
number-only, ratio 0.3: max drift 3.754, final change +3.754 of total
BDF check at 200 s: lost fraction differs by 4.1e-05
integral of C-C*: quadrature 5.0001e+15, inventory 5.0000e+15 cm^-3 s
boron broadening after 3600 s: ungrouped 63.47 nm
  ratio 0.6: 63.47 nm
  ratio 0.3: 63.47 nm
  ratio 0.1: 63.47 nm
  number-only: 137.88 nm
  without excess interstitials: 5.37 nm
content above 0.9 n_max, largest in snapshots 1.3e-64 of total
neglected effects:
  screening length at 60 s 41.8 nm (layer 100 nm)
  capture-field overlap at 60 s 0.039 (relative rate correction)
  interstitials in pairs / free ones at 60 s, immobile pairs 1.6e-01
  vacancy supply / interstitial loss at 60 s, equal DC* 5.5e-04
  bulk flux / surface flux at 60 s, trap-free bulk 2.3e-03
  marginal energy at mean size 158 (200 s): model 0.680 eV, loop 0.692 eV
  C/C* held by them: model 1555, loop 1774
tests ok
```
